**The third-order size correction for a charged defect in a cubic supercell**

Dear colleague,

Your 2+ vacancy in a silicon supercell interacts with its own periodic images. I derive here how this changes the energy with the cell edge $L$, up to third order in $1/L$, and then put in numbers for a model density.

## Premises and conventions

1. The defect carries a free charge density $\rho(\mathbf r)$ that does not change with $L$. It is bounded and falls off faster than any power of $r$.
2. The host is a homogeneous, isotropic, linear dielectric of relative permittivity $\varepsilon$. Its polarisation is contained in $\varepsilon$, not in $\rho$.
3. The cells are cubes of edge $L$ on a simple cubic lattice with vectors $\mathbf R$. A uniform background $-q/L^3$ makes each cell neutral, and the potential averages to zero over a cell.
4. Energy contributions that do not depend on $L$ are left out. They would add equally to $E(L)$ and $E_\infty$.

I use SI units with $k=1/(4\pi\varepsilon_0\varepsilon)$ and define

$$q=\int\rho\,d^3r,\qquad \mathbf p=\int\rho\,\mathbf r\,d^3r,\qquad Q=\int\rho\,r^2\,d^3r .$$

The claim is

$$E(L)=E_\infty+k\left[-\frac{\alpha q^2}{2L}+\frac{2\pi\,(qQ-p^2)}{3L^3}\right]+O(L^{-5}),$$

where $\alpha$ is a pure number of the simple cubic lattice, calculated below.

## Step 1: the energy as a pair integral

Let $v_L$ be the zero-average periodic solution of

$$-\nabla^2v_L=4\pi\Big[\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)-\frac1{L^3}\Big],\qquad v_L(\mathbf r)=\frac{4\pi}{L^3}\sum_{\mathbf G\neq0}\frac{e^{i\mathbf G\cdot\mathbf r}}{G^2}.$$

By superposition the potential is $\phi(\mathbf r)=k\int\rho(\mathbf r')\,v_L(\mathbf r-\mathbf r')\,d^3r'$. The energy per cell is half the integral of the total free charge times $\phi$. The background drops out because $\phi$ has zero average, and the periodic sum of defect densities over one cell unfolds into one density over all space:

$$E(L)=\frac k2\iint\rho(\mathbf r)\rho(\mathbf r')\,v_L(\mathbf r-\mathbf r')\,d^3r\,d^3r'.$$

The isolated defect has the same expression with $1/|\mathbf r-\mathbf r'|$ in place of $v_L$. With $w_L(\mathbf s)=v_L(\mathbf s)-1/s$ and the autocorrelation $A(\mathbf s)=\int\rho(\mathbf r)\rho(\mathbf r+\mathbf s)\,d^3r$,

$$E(L)-E_\infty=\frac k2\int A(\mathbf s)\,w_L(\mathbf s)\,d^3s .$$

## Step 2: the image potential near the origin

Since $-\nabla^2(1/s)=4\pi\delta(\mathbf s)$, the point charge at the origin cancels in $w_L$. For $s<L$ this leaves

$$\nabla^2w_L=\frac{4\pi}{L^3}.$$

The function $2\pi s^2/(3L^3)$ has the same Laplacian, because $\nabla^2s^2=6$. The difference $h=w_L-2\pi s^2/(3L^3)$ is therefore harmonic for $s<L$ and has a Taylor series, each degree of which is harmonic by itself. Symmetry restricts the low degrees:

- Inversion removes degrees 1 and 3.
- At degree 2, reflections of single axes remove $s_xs_y$ and its partners, and permutations of the axes leave $c\,s^2$. Its Laplacian $6c$ must vanish, so $c=0$.

What remains is a constant and terms from degree 4 upwards. Lengths scale with $L$, so $w_L(\mathbf s)=W(\mathbf s/L)/L$ with $W$ independent of $L$. Writing $W(0)=-\alpha$, we have for $s\le L/2$

$$w_L(\mathbf s)=-\frac{\alpha}{L}+\frac{2\pi s^2}{3L^3}+O\!\left(\frac{s^4}{L^5}\right).$$

## Step 3: the constant $\alpha$

Put $\mathbf x=\mathbf s/L$ and $\mathbf G=2\pi\mathbf n/L$. Then, with $1/(\pi n^2)=\int_0^\infty e^{-\pi n^2u}\,du$,

$$L\,v_L=\sum_{\mathbf n\ne0}\frac{e^{2\pi i\mathbf n\cdot\mathbf x}}{\pi n^2}=\int_0^\infty\Big[\sum_{\mathbf n}e^{-\pi n^2u+2\pi i\mathbf n\cdot\mathbf x}-1\Big]du .$$

For $u<1$, Poisson summation turns the sum into $u^{-3/2}\sum_{\mathbf m}e^{-\pi|\mathbf x-\mathbf m|^2/u}$. We also have

$$\frac1x=\int_0^\infty u^{-3/2}e^{-\pi x^2/u}\,du .$$

Subtract this and let $x\to0$. The $\mathbf m=0$ term cancels for $u<1$, and the uncancelled part of $1/x$ gives $-\int_1^\infty u^{-3/2}du=-2$. The $-1$ in the bracket gives another $-1$ from $0<u<1$. In the terms with $\mathbf m\neq0$, replace $u$ by $1/u$. With $\theta(u)=\sum_{n=-\infty}^{\infty}e^{-\pi n^2u}$ the result is

$$\alpha=3-\int_1^\infty\left(1+u^{-1/2}\right)\left[\theta(u)^3-1\right]du=2.837297.$$

## Step 4: moments of the pair density

Two moments of $A$ are needed. The first is $\int A\,d^3s=q^2$. The second follows from $|\mathbf r'-\mathbf r|^2=r^2+r'^2-2\,\mathbf r\cdot\mathbf r'$:

$$\int A\,s^2\,d^3s=\iint\rho(\mathbf r)\rho(\mathbf r')\,|\mathbf r'-\mathbf r|^2\,d^3r\,d^3r'=2\,(qQ-p^2).$$

Inserting the expansion of Step 2 into the energy difference of Step 1 gives

$$\frac k2\left[-\frac{\alpha}{L}\,q^2+\frac{2\pi}{3L^3}\,2(qQ-p^2)\right],$$

which is the claimed pair of terms.

**The remainder.** For $s\le L/2$ the neglected part is at most a constant times $L^{-5}\int|A|\,s^4\,d^3s$, and this integral is finite. For $s>L/2$, $A$ is smaller than any power of $1/s$, because at least one of $\mathbf r$ and $\mathbf r+\mathbf s$ has length $s/2$ or more. The integral of $|v_L|$ over one cell grows as $L^2$, and $1/s$ and the two expansion terms are bounded by powers of $s$ and $L$. This region thus contributes less than any power of $1/L$, and the remainder is $O(L^{-5})$.

**The origin.** Displacing the density by $\mathbf b$ gives $\mathbf p\to\mathbf p+q\mathbf b$ and $Q\to Q+2\,\mathbf b\cdot\mathbf p+qb^2$. Then

$$qQ+2q\,\mathbf b\cdot\mathbf p+q^2b^2-|\mathbf p+q\mathbf b|^2=qQ-p^2 .$$

You may measure $\mathbf p$ and $Q$ from any point, provided it is the same for both.

## Illustration: a model 2+ vacancy in silicon

For the host I take $\varepsilon=11.7$ (static value at 300 K, compiled by the Ioffe Institute). The defect density is an assumed model: two Gaussian lobes with charges $q_1=1.5\,e$ and $q_2=0.5\,e$, so that $q=2e$. Both have the assumed standard deviation $\sigma=1$ Å along each axis, and their centres lie an assumed $d=3$ Å apart along a cube axis.

With the origin at the first lobe, $p=q_2d$ and $Q=3\sigma^2q+q_2d^2$, since each lobe has $3\sigma^2$ as its mean square radius. Hence

$$qQ-p^2=3\sigma^2q^2+q_1q_2d^2=18.8\ e^2\,\text{Å}^2 .$$

This density also permits a direct evaluation of $E(L)$. Its Fourier transform satisfies $|\hat\rho(\mathbf G)|^2=e^{-\sigma^2G^2}\,[q_1^2+q_2^2+2q_1q_2\cos(G_xd)]$. Treating $e^{-\sigma^2G^2}/G^2$ as in Step 3 moves the lower limit of the integral to $u_0=4\pi\sigma^2/L^2$:

$$E(L)=\frac{k}{2L}\int_{u_0}^\infty\left\{(q_1^2+q_2^2)\,[\theta^3-1]+2q_1q_2\,[\theta^2\theta_d-1]\right\}du,$$

with $\theta_d(u)=\sum_n e^{-\pi n^2u}\cos(2\pi nd/L)$. The isolated density has

$$E_\infty=\frac k2\left[\frac{q_1^2+q_2^2}{\sqrt\pi\,\sigma}+\frac{2q_1q_2}{d}\,\operatorname{erf}\frac{d}{2\sigma}\right]=1.1652\ \text{eV}.$$

For a chosen edge of 16 Å and for twice that edge, the terms are, in meV:

| $L$ (Å) | $E(L)-E_\infty$, direct | $L^{-1}$ term | $L^{-3}$ term | remainder |
|---|---|---|---|---|
| 16 | -424.474 | -436.497 | 11.800 | 0.2234 |
| 32 | -216.766 | -218.248 | 1.475 | 0.0069 |

Doubling the edge divides the remainder by 32.2, close to the factor $2^5=32$ of a leading $L^{-5}$ term.

To recover the isolated energy from the smaller cell, subtract both terms from $E(L)$. This adds 436.5 meV and takes away 11.8 meV. The model's corrected energy is 1.1654 eV, to be compared with the $E_\infty$ above.